**Dipole-map deconvolution in a SiO2/HfO2 stack**

The program tests the filter $W=TS/(T^2S+N)$, which recovers a map of potential steps from noisy potentials above the stack; $T$ is the electrostatic transfer function, $S$ the map spectrum and $N$ the noise spectrum. It asserts that the closed form of $T$ agrees with a finite-volume solution for two opposite charge sheets, and that its free-layer limit agrees with a Hankel integral of the point-dipole potential. It also asserts the exponential bounds on $T$, the growth law of the cutoff $k_c$ where $T^2S=N$, and the agreement of the filter with dense Gaussian conditioning in real space. Simulated scans are asserted to reproduce the predicted errors and a squared coherence near one half at $k_c$. For 3 mV noise and a probe 5 nm above the HfO2, the output gives a cutoff wavelength of 10.7 nm and a map error of 47 mV, against a map rms of 100 mV. Doubling $k_c$ by averaging alone would take about $9\times10^5$ times longer. The last lines size several neglected effects. For the parameters chosen here, the largest errors come from a probe that acts as a metal plane, untrimmed scan edges and random fixed charge.

## Numerical verification

```python
"""Regularised Fourier deconvolution of a dipole layer in a gate stack.

Result under test: a potential step D(x,y) at the SiO2/HfO2 interface gives, at
height h above the HfO2, the potential T(k) D(k), with T falling as exp(-k d),
d = HfO2 thickness + h.  With map spectrum S and noise spectrum N the best
filter is W = T S/(T^2 S + N); modes beyond k_c, where T^2 S = N, are lost.
Units: nm, V, 1/nm.  Dipole density p = eps0 D.  S is the Fourier transform
of the covariance s^2 exp(-r^2/(2 l^2)); N = (noise per pixel)^2 * pixel area.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize
from scipy.special import j0, expit

EPS_OX, EPS_HK, EPS_SI = 3.9, 20.0, 11.7
T_OX, T_HK, HEIGHT = 1.0, 2.0, 5.0
STEP_RMS, CORR_LEN, NOISE = 0.100, 3.0, 0.003
PIXEL, NPIX = 1.0, 128
DEPTH = T_HK + HEIGHT
rng = np.random.default_rng(12)


def transfer(k, h=HEIGHT, e1=EPS_OX, e2=EPS_HK, t1=T_OX, t2=T_HK):
    """Closed formula: sensed potential per unit potential step."""
    sh, ch = np.sinh(k * t2), np.cosh(k * t2)
    below = e2 / e1 * np.tanh(k * t1)
    return np.exp(-k * h) * e2 / (sh + e2 * ch + below * (ch + e2 * sh))


def log_spectrum(k, s=STEP_RMS, length=CORR_LEN):
    return np.log(2 * np.pi * s**2 * length**2) - (k * length)**2 / 2


def cutoff(noise=NOISE, h=HEIGHT, white=False):
    """Wavevector at which filtered signal and noise spectra are equal."""
    def balance(k):
        return (2 * np.log(transfer(k, h)) + log_spectrum(0.0 if white else k)
                - 2 * np.log(noise * PIXEL))
    return brentq(balance, 1e-3, 12.0, xtol=1e-13)


# ---- transfer function against a finite-volume solution with charge sheets
def sheet_pair_potential(k, gap_cells, dz=0.005):
    """Two opposite charge sheets in the SiO2, upper one at the interface."""
    n_ox, n_hk = round(T_OX / dz), round(T_HK / dz)
    n_total = n_ox + n_hk + round((HEIGHT + 25.0) / dz)
    eps = np.ones(n_total)
    eps[:n_ox] = EPS_OX
    eps[n_ox:n_ox + n_hk] = EPS_HK
    lower, upper = eps[:-1], eps[1:]
    bands = np.zeros((3, n_total - 1))
    bands[0, 1:] = upper[:-1] / dz
    bands[1] = -(lower + upper) / dz - k**2 * dz * (lower + upper) / 2
    bands[2, :-1] = lower[1:] / dz
    rhs = np.zeros(n_total - 1)
    sheet = EPS_OX / (gap_cells * dz)          # gives a step of one volt
    rhs[n_ox - 1] = -sheet
    rhs[n_ox - 1 - gap_cells] = sheet
    phi = solve_banded((1, 1), bands, rhs)
    return phi[n_ox + n_hk + round(HEIGHT / dz) - 1]


fv_deviation = 0.0
for k_test in (0.3, 0.6, 1.2):
    limit = 2 * sheet_pair_potential(k_test, 4) - sheet_pair_potential(k_test, 8)
    fv_deviation = max(fv_deviation, abs(limit / transfer(k_test) - 1))
assert fv_deviation < 1e-3      # left: second order in sheet gap and grid step

# ---- free dipole layer: Hankel transform of the point-dipole potential
k_free, z_free = 0.3, 5.0
hankel = quad(lambda r: 0.5 * r * j0(k_free * r) * z_free
              / (r * r + z_free**2)**1.5, 0, 1000, limit=2000)[0]
free = transfer(k_free, h=z_free - 2.0, e1=1.0, e2=1.0, t1=200.0, t2=2.0)
assert abs(hankel - free) < 1e-5
assert abs(free - 0.5 * np.exp(-k_free * z_free)) < 1e-9

# ---- exponential bounds on the transfer function
C_LOW = 2 * EPS_OX * EPS_HK / ((1 + EPS_HK) * (EPS_OX + EPS_HK))
C_HIGH = 2 * EPS_HK / (1 + EPS_HK)
k_line = np.linspace(0, 6, 6001)
scaled = transfer(k_line) * np.exp(k_line * DEPTH)
assert np.all(scaled >= C_LOW * (1 - 1e-12))
assert np.all(scaled <= C_HIGH * (1 + 1e-12))

# ---- cutoff, its bracket and its growth with falling noise
k_c = cutoff()


def quadratic_root(c):
    log_ratio = np.log(c) + log_spectrum(0.0) / 2 - np.log(NOISE * PIXEL)
    return (np.sqrt(DEPTH**2 + CORR_LEN**2 * log_ratio) - DEPTH) * 2 / CORR_LEN**2


k_low, k_high = quadratic_root(C_LOW), quadratic_root(C_HIGH)
assert k_low < k_c < k_high
dk = 1e-5
fall = -(np.log(transfer(k_c + dk)) - np.log(transfer(k_c - dk))) / (2 * dk)
gain = 1 / (fall + k_c * CORR_LEN**2 / 2)
gain_direct = (cutoff(NOISE * np.exp(-1e-3)) - cutoff(NOISE * np.exp(1e-3))) / 2e-3
assert abs(gain / gain_direct - 1) < 1e-4
white_gain = cutoff(1e-13, white=True) - cutoff(1e-12, white=True)
assert abs(white_gain * DEPTH / np.log(10) - 1) < 3e-3

# best sharp cutoff of the plain inverse, found by scanning the total error
k_scan = np.linspace(1e-4, 3, 30001)
s_scan = np.exp(log_spectrum(k_scan))
n_spec = (NOISE * PIXEL)**2
kept = np.cumsum(k_scan * n_spec / transfer(k_scan)**2)
missed = np.sum(k_scan * s_scan) - np.cumsum(k_scan * s_scan)
assert abs(k_scan[np.argmin(kept + missed)] - k_c) < 3e-4


# ---- filter against dense Gaussian conditioning in real space
def wave_grid(n):
    f = 2 * np.pi * np.fft.fftfreq(n, PIXEL)
    return np.hypot(f[:, None], f[None, :])


n_small = 16
idx = np.arange(n_small)
xs, ys = [v.ravel() for v in np.meshgrid(idx, idx, indexing="ij")]
freq = 2 * np.pi * np.fft.fftfreq(n_small, PIXEL)
k_small = wave_grid(n_small)
cosine = np.cos(np.outer(idx * PIXEL, freq))
kernel = cosine @ transfer(k_small) @ cosine.T / n_small**2
images = np.arange(-4, 5) * n_small
line_cov = np.exp(-((idx[:, None] + images) * PIXEL)**2
                  / (2 * CORR_LEN**2)).sum(axis=1)
cov_map = STEP_RMS**2 * np.outer(line_cov, line_cov)
dx = (xs[:, None] - xs) % n_small
dy = (ys[:, None] - ys) % n_small
forward, prior = kernel[dx, dy], cov_map[dx, dy]
data_cov = forward @ prior @ forward.T + NOISE**2 * np.eye(n_small**2)
sample = rng.normal(0, 0.05, n_small**2)
gain_matrix = np.linalg.solve(data_cov, forward @ prior).T
dense_map = gain_matrix @ sample
dense_mse = np.trace(prior - gain_matrix @ forward @ prior) / n_small**2
s_small, t_small = np.exp(log_spectrum(k_small)), transfer(k_small)
w_small = t_small * s_small / (t_small**2 * s_small + n_spec)
fft_map = np.fft.ifft2(w_small * np.fft.fft2(sample.reshape(n_small, -1))).real
fft_mse = np.sum(s_small * n_spec / (t_small**2 * s_small + n_spec)) \
    / (n_small * PIXEL)**2
assert np.max(np.abs(fft_map.ravel() - dense_map)) < 1e-7 * np.max(np.abs(dense_map)) + 1e-9
assert abs(fft_mse / dense_mse - 1) < 1e-6

# ---- simulated scans; the mean of the map is excluded
k_grid = wave_grid(NPIX)
mask = k_grid > 0
area = (NPIX * PIXEL)**2
spec = np.where(mask, np.exp(log_spectrum(k_grid)), 0.0)
t_grid = transfer(k_grid)
weight = t_grid * spec / (t_grid**2 * spec + n_spec)


def predicted_rms(filt, true_t, extra=0.0):
    """Map error for a given filter, true transfer and added spectrum."""
    err = (1 - filt * true_t)**2 * spec + filt**2 * (n_spec + extra)
    return np.sqrt(np.sum(err[mask]) / area)


H_ERROR = 0.5
t_far = t_grid * np.exp(-k_grid * H_ERROR)
sharp_k = [0.4, k_c, 0.8, 1.0]
sharp = [np.where(mask & (k_grid < q), 1 / t_grid, 0.0) for q in sharp_k]
filters = [weight] + sharp
mse_sum, mse_far = np.zeros(len(filters)), 0.0
band = np.abs(k_grid - k_c) < 0.05
cross = power_map = power_data = 0.0
n_maps, n_fits = 200, 20
fits, fit_mse, oracle_mse = [], [], []
fit_zone = mask & (k_grid < 1.5)
k_fit, t2_fit = k_grid[fit_zone], t_grid[fit_zone]**2


def fit_spectrum(data_ft):
    """Maximum-likelihood fluctuation size and correlation length."""
    periodogram = np.abs(data_ft[fit_zone])**2 * PIXEL**2 / NPIX**2

    def cost(q):
        total = t2_fit * np.exp(log_spectrum(k_fit, np.exp(q[0]), np.exp(q[1]))) + n_spec
        return np.sum(np.log(total / n_spec) + periodogram / total)
    return np.exp(minimize(cost, np.log([0.05, 5.0]), method="Nelder-Mead",
                           options={"xatol": 1e-3, "fatol": 1e-3}).x)


for m in range(n_maps):
    step_ft = np.fft.fft2(rng.normal(size=(NPIX, NPIX))) * np.sqrt(spec) / PIXEL
    noise_ft = np.fft.fft2(rng.normal(0, NOISE, (NPIX, NPIX)))
    data_ft = t_grid * step_ft + noise_ft
    for j, filt in enumerate(filters):
        mse_sum[j] += np.sum(np.abs(filt * data_ft - step_ft)**2) / NPIX**4
    far_ft = t_far * step_ft + noise_ft
    mse_far += np.sum(np.abs(weight * far_ft - step_ft)**2) / NPIX**4
    cross += np.sum((step_ft.conj() * data_ft)[band])
    power_map += np.sum(np.abs(step_ft[band])**2)
    power_data += np.sum(np.abs(data_ft[band])**2)
    if m < n_fits:
        s_fit, l_fit = fit_spectrum(data_ft)
        fits.append((s_fit, l_fit))
        guess = np.exp(log_spectrum(k_grid, s_fit, l_fit)) * mask
        w_fit = t_grid * guess / (t_grid**2 * guess + n_spec)
        fit_mse.append(np.sum(np.abs(w_fit * data_ft - step_ft)**2) / NPIX**4)
        oracle_mse.append(np.sum(np.abs(weight * data_ft - step_ft)**2) / NPIX**4)
measured = np.sqrt(mse_sum / n_maps)
expected = np.array([predicted_rms(f, t_grid) for f in filters])
assert np.all(np.abs(measured / expected - 1) < 0.03)
far_expected = predicted_rms(weight, t_far)
assert abs(np.sqrt(mse_far / n_maps) / far_expected - 1) < 0.03
coherence = abs(cross)**2 / (power_map * power_data)
assert abs(coherence - 0.5) < 0.04
fits = np.array(fits)
fit_mean, fit_std = fits.mean(axis=0), fits.std(axis=0, ddof=1)
assert np.all(np.abs(fit_mean / [STEP_RMS, CORR_LEN] - 1) < 0.10)
fit_rms, oracle_rms = np.sqrt(np.mean(fit_mse)), np.sqrt(np.mean(oracle_mse))
assert fit_rms < 1.03 * oracle_rms

# ---- scan edges: window cut from a map twice as wide
k_wide = wave_grid(2 * NPIX)
root_wide = np.exp(log_spectrum(k_wide) / 2) / PIXEL
t_wide = transfer(k_wide)
edge_all, edge_inner = [], []
for _ in range(30):
    wide_ft = np.fft.fft2(rng.normal(size=k_wide.shape)) * root_wide
    truth = np.fft.ifft2(wide_ft).real[:NPIX, :NPIX]
    scan = np.fft.ifft2(wide_ft * t_wide).real[:NPIX, :NPIX]
    scan = scan + rng.normal(0, NOISE, scan.shape)
    error = np.fft.ifft2(weight * np.fft.fft2(scan)).real - truth + truth.mean()
    edge_all.append(np.mean(error**2))
    edge_inner.append(np.mean(error[20:-20, 20:-20]**2))
edge_all, edge_inner = np.sqrt(np.mean(edge_all)), np.sqrt(np.mean(edge_inner))
assert edge_inner < edge_all


# ---- neglected effects: general stack solved by propagation through layers
def propagate(phi, flux, eps, t, k):
    sh, ch = np.sinh(k * t), np.cosh(k * t)
    return phi * ch + flux * sh / (eps * k), eps * k * phi * sh + flux * ch


def stack(k, step=1.0, charge=0.0, screening=None, plate=False):
    """Surface potential, silicon potential, slope below the dipole plane."""
    if screening is None:
        phi0, flux0 = 0.0 * k, 1.0 + 0.0 * k
    else:
        phi0, flux0 = 1.0 + 0.0 * k, EPS_SI * np.sqrt(k**2 + screening**-2)
    phi1, flux1 = propagate(phi0, flux0, EPS_OX, T_OX, k)
    phi_h, flux_h = propagate(phi1, flux1, EPS_HK, T_HK, k)
    phi_s, flux_s = propagate(step, -charge, EPS_HK, T_HK, k)
    vac = k / np.tanh(k * HEIGHT) if plate else k
    amp = -(flux_s + vac * phi_s) / (flux_h + vac * phi_h)
    return amp * phi_h + phi_s, amp * phi0, amp * flux1 / EPS_OX


k_check = np.linspace(0.05, 3, 60)
assert np.allclose(stack(k_check)[0] * np.exp(-k_check * HEIGHT),
                   transfer(k_check), rtol=1e-8)

TEMP, DOPING, DOS_MASS = 300.0, 1e20, 1.08
kt = const.k * TEMP
n_band = 2 * (DOS_MASS * const.m_e * kt / (2 * np.pi * const.hbar**2))**1.5


def carriers(eta):
    # x = u^2 removes the square-root end point
    return n_band * 4 / np.sqrt(np.pi) * quad(
        lambda u: u * u * expit(eta - u * u), 0, 10)[0]


eta_f = brentq(lambda e: carriers(e) - DOPING * 1e6, -5, 20)
compress = (carriers(eta_f + 1e-3) - carriers(eta_f - 1e-3)) / 2e-3
screen_len = np.sqrt(EPS_SI * const.epsilon_0 * kt / (const.e**2 * compress)) * 1e9

k_safe = np.where(mask, k_grid, 1e-3)
decay = np.exp(-k_safe * HEIGHT)
surf_si, pot_si, _ = stack(k_safe, screening=screen_len)
err_si = predicted_rms(weight, surf_si * decay)
si_rms = np.sqrt(np.sum((pot_si**2 * spec)[mask]) / area)


def plate_signal(k):
    return stack(k, plate=True)[0] * k / np.sinh(k * HEIGHT)


err_plate = predicted_rms(weight, plate_signal(k_safe) / plate_signal(1e-3))
PROBE_WIDTH = 3.0
err_probe = predicted_rms(weight, t_grid * np.exp(-(k_grid * PROBE_WIDTH)**2 / 2))
CHARGE_DENSITY = 1e12
volt_nm = const.e / const.epsilon_0 * 1e9
charge_t = stack(k_safe, step=0.0, charge=1.0)[0] * decay
charge_spec = charge_t**2 * volt_nm**2 * CHARGE_DENSITY * 1e-14
err_charge = predicted_rms(weight, t_grid, charge_spec)
charge_rms = np.sqrt(np.sum(charge_spec[mask]) / area)
signal_rms = np.sqrt(np.sum((t_grid**2 * spec)[mask]) / area)
field_rms = np.sqrt(np.sum((stack(k_safe)[2]**2 * spec)[mask]) / area) * 10
BARRIER = 4.5
kappa = np.sqrt(2 * const.m_e * BARRIER * const.e) / const.hbar * 1e-9
log_tunnel = -2 * kappa * HEIGHT / np.log(10)

# ---- report
debye = 1e-21 / const.c
to_debye = const.epsilon_0 * 1e-18 / debye
map_rms = np.sqrt(np.sum(spec) / area)
naive_rms = np.sqrt(np.sum((n_spec / t_grid**2)[mask]) / area)
more_time = n_spec / (transfer(2 * k_c)**2 * np.exp(log_spectrum(2 * k_c)))
print(f"SiO2, HfO2, height, total depth d: {T_OX}, {T_HK}, {HEIGHT}, {DEPTH} nm")
print(f"relative permittivity SiO2, HfO2, Si: {EPS_OX}, {EPS_HK}, {EPS_SI}")
print(f"step rms {STEP_RMS*1e3:.0f} mV, correlation length {CORR_LEN} nm")
print(f"noise {NOISE*1e3:.0f} mV per pixel, pixel {PIXEL} nm, {NPIX} x {NPIX} pixels")
print(f"S(0) = {np.exp(log_spectrum(0.0)):.4f} V^2 nm^2, N = {n_spec:.2e} V^2 nm^2")
print(f"bound prefactors C, C': {C_LOW:.4f}, {C_HIGH:.4f}")
print(f"largest finite-volume deviation of T: {fv_deviation:.1e}")
print("wavelength nm | k 1/nm | T | 1/T | noise/signal | kept fraction W T")
for lam in (30, 20, 12, 8, 6):
    k = 2 * np.pi / lam
    ratio = np.sqrt(n_spec / np.exp(log_spectrum(k))) / transfer(k)
    print(f"  {lam:3d} | {k:.4f} | {transfer(k):.3e} | {1/transfer(k):.1f}"
          f" | {ratio:.3f} | {1/(1+ratio**2):.4f}")
print(f"k_c = {k_c:.4f} 1/nm, wavelength {2*np.pi/k_c:.2f} nm")
print(f"bracket of k_c: {k_low:.4f} to {k_high:.4f} 1/nm")
print(f"T(k_c) = {transfer(k_c):.4e}, -dlnT/dk at k_c = {fall:.3f} nm")
print(f"gain dk_c/dln(1/noise) = {gain:.4f} 1/nm, direct {gain_direct:.4f}")
print(f"white spectrum, gain per noise decade: {white_gain:.4f} 1/nm")
print(f"ln(10)/d = {np.log(10)/DEPTH:.4f} 1/nm")
for sig in (0.03, 0.003, 0.0003, 0.00003):
    q = cutoff(sig)
    print(f"noise {sig*1e3:g} mV: k_c {q:.4f} 1/nm, wavelength {2*np.pi/q:.2f} nm")
for hh in (2.0, 5.0, 10.0):
    q = cutoff(h=hh)
    print(f"height {hh:g} nm: k_c {q:.4f} 1/nm, wavelength {2*np.pi/q:.2f} nm")
print(f"averaging time factor to double k_c: {more_time:.3e}")
print(f"squared coherence near k_c, simulated: {coherence:.3f}")
print(f"map rms without mean: {map_rms*1e3:.2f} mV = {map_rms*to_debye:.4f} D/nm^2")
print(f"filter error: predicted {expected[0]*1e3:.2f}, simulated {measured[0]*1e3:.2f} mV")
print(f"filter error as dipole density: {expected[0]*to_debye:.4f} D/nm^2")
print(f"fraction of map variance recovered: {1-(expected[0]/map_rms)**2:.3f}")
print(f"plain inverse, all modes: error {naive_rms:.2e} V")
for q, a, b in zip(sharp_k, expected[1:], measured[1:]):
    print(f"sharp cutoff {q:.3f} 1/nm: predicted {a*1e3:.2f}, simulated {b*1e3:.2f} mV")
print(f"fitted step rms, {n_fits} scans: {fit_mean[0]*1e3:.1f} +- {fit_std[0]*1e3:.1f} mV")
print(f"fitted correlation length: {fit_mean[1]:.2f} +- {fit_std[1]:.2f} nm")
print(f"same scans, error: fitted {fit_rms*1e3:.2f}, known S {oracle_rms*1e3:.2f} mV")
print(f"error if height is {H_ERROR} nm larger than assumed: {far_expected*1e3:.2f} mV")
print(f"Si at {DOPING:.0e} cm^-3, {TEMP:.0f} K: E_F/kT {eta_f:.2f}, screening {screen_len:.3f} nm")
print(f"error with Si screening: {err_si*1e3:.2f} mV; Si surface rms {si_rms*1e3:.2f} mV")
print(f"error if the probe acts as a metal plane: {err_plate*1e3:.2f} mV")
print(f"error with probe averaging, rms width {PROBE_WIDTH} nm: {err_probe*1e3:.2f} mV")
print(f"sensed rms: dipoles {signal_rms*1e3:.2f}, charge {charge_rms*1e3:.2f} mV")
print(f"error with {CHARGE_DENSITY:.0e} cm^-2 random charges: {err_charge*1e3:.2f} mV")
print(f"non-periodic scan: error {edge_all*1e3:.2f}, 20 nm inside {edge_inner*1e3:.2f} mV")
print(f"rms vertical field in SiO2 at the dipole plane: {field_rms:.3f} MV/cm")
print(f"log10 of gap tunnelling factor, {BARRIER} eV barrier: {log_tunnel:.1f}")
print("every check passed")
```

It prints:

```
SiO2, HfO2, height, total depth d: 1.0, 2.0, 5.0, 7.0 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
step rms 100 mV, correlation length 3.0 nm
noise 3 mV per pixel, pixel 1.0 nm, 128 x 128 pixels
S(0) = 0.5655 V^2 nm^2, N = 9.00e-06 V^2 nm^2
bound prefactors C, C': 0.3108, 1.9048
largest finite-volume deviation of T: 1.8e-04
wavelength nm | k 1/nm | T | 1/T | noise/signal | kept fraction W T
   30 | 0.2094 | 2.160e-01 | 4.6 | 0.020 | 0.9996
   20 | 0.3142 | 8.744e-02 | 11.4 | 0.057 | 0.9968
   12 | 0.5236 | 1.477e-02 | 67.7 | 0.500 | 0.7997
    8 | 0.7854 | 1.827e-03 | 547.4 | 8.750 | 0.0129
    6 | 1.0472 | 2.515e-04 | 3975.6 | 187.021 | 0.0000
k_c = 0.5884 1/nm, wavelength 10.68 nm
bracket of k_c: 0.5314 to 0.7163 1/nm
T(k_c) = 8.6933e-03, -dlnT/dk at k_c = 8.113 nm
gain dk_c/dln(1/noise) = 0.0929 1/nm, direct 0.0929
white spectrum, gain per noise decade: 0.3289 1/nm
ln(10)/d = 0.3289 1/nm
noise 30 mV: k_c 0.3694 1/nm, wavelength 17.01 nm
noise 3 mV: k_c 0.5884 1/nm, wavelength 10.68 nm
noise 0.3 mV: k_c 0.7972 1/nm, wavelength 7.88 nm
noise 0.03 mV: k_c 0.9952 1/nm, wavelength 6.31 nm
height 2 nm: k_c 0.8079 1/nm, wavelength 7.78 nm
height 5 nm: k_c 0.5884 1/nm, wavelength 10.68 nm
height 10 nm: k_c 0.3992 1/nm, wavelength 15.74 nm
averaging time factor to double k_c: 8.650e+05
squared coherence near k_c, simulated: 0.521
map rms without mean: 99.83 mV = 0.2650 D/nm^2
filter error: predicted 47.41, simulated 47.30 mV
filter error as dipole density: 0.1259 D/nm^2
fraction of map variance recovered: 0.774
plain inverse, all modes: error 1.03e+10 V
sharp cutoff 0.400 1/nm: predicted 69.37, simulated 69.31 mV
sharp cutoff 0.588 1/nm: predicted 52.14, simulated 52.00 mV
sharp cutoff 0.800 1/nm: predicted 167.68, simulated 167.30 mV
sharp cutoff 1.000 1/nm: predicted 834.69, simulated 835.14 mV
fitted step rms, 20 scans: 99.2 +- 3.9 mV
fitted correlation length: 3.04 +- 0.23 nm
same scans, error: fitted 47.57, known S 47.48 mV
error if height is 0.5 nm larger than assumed: 51.75 mV
Si at 1e+20 cm^-3, 300 K: E_F/kT 2.47, screening 0.599 nm
error with Si screening: 48.80 mV; Si surface rms 8.75 mV
error if the probe acts as a metal plane: 238.74 mV
error with probe averaging, rms width 3.0 nm: 65.98 mV
sensed rms: dipoles 19.53, charge 12.57 mV
error with 1e+12 cm^-2 random charges: 82.82 mV
non-periodic scan: error 114.30, 20 nm inside 47.85 mV
rms vertical field in SiO2 at the dipole plane: 0.617 MV/cm
log10 of gap tunnelling factor, 4.5 eV barrier: -47.2
every check passed
```
